# Office hours: how much charge does one trap pump?

**Conventions.** The device is a model Si nMOSFET with a gate of 100 nm by 100 nm. Source, drain and body are grounded. The gate switches between a positive level, which fills the channel with electrons, and a negative level, which brings holes to the surface. The edges are treated as instantaneous, so no carrier is emitted during them. $f$ is the pulse frequency, $D=1/2$ is the fraction of the period spent at the high level, and $q$ is the elementary charge. The body current $I_B$ is averaged over whole periods and is positive when it enters through the body contact. All current readings are made up for this exercise.

## The wrong attempt

*This attempt is wrong: it ends with twice the correct charge per cycle.*

**Student:** I have one defect and one reading, $I_B=$ 0.32 pA at 1 MHz. My argument has three lines.

1. A trap that takes an electron from the channel and then a hole from the body passes one charge $q$ per cycle. One level therefore gives at most $qf=$ 0.160 pA.
2. The body current is the pumped current: $I_B=I_{cp}$.
3. Hence $I_{cp}/(qf)=$ 2.00. That is more than one level can pump, so the defect is amphoteric, with two levels that both pump fully.

**Lecturer:** What did you read at 500 kHz, with the same gate levels and the same $D$?

**Student:** 0.24 pA.

## The symptom

**Lecturer:** Divide that by $qf$ at the new frequency.

**Student:** I get 3.00. The defect has more time per cycle, so it captures more.

**Lecturer:** More time cannot lift it past 2. Your amphoteric defect has three charge states, $+$, $0$ and $-$. At the high level it can take up at most two electrons, going from $+$ to $-$. At the low level it can take up at most two holes on the way back. This limit holds for any capture times, and your quotient breaks it.

**Student:** Then there is a second defect, a slow one.

**Lecturer:** Test that without pulses. Hold the gate at the low level and let the traps settle. With no alternation, nothing is pumped, however many defects there are.

**Student:** I did that. The body current was 0.32 pA. With the gate held high it was zero.

**Lecturer:** The gate carries the only applied bias, so that steady current is gate leakage. The gate sits below the body in potential, so the current runs from body to gate. It enters through the body contact and has the same sign as the pumped current.

## The faulty line

**Student:** So line 2 is the culprit.

**Lecturer:** Yes. It should read

$$I_B=I_{cp}+\bar I_{leak}.$$

Line 1 is sound, and line 3 merely passes the error on.

**Student:** Fine, I subtract the leakage. 0.32 pA minus 0.32 pA is zero. Now my defect pumps nothing!

**Lecturer:** You subtracted a current that flows for the whole period. Under pulses, the gate is at the low level for a fraction $1-D$ of the time. Take the leakage to follow the gate voltage without delay. With no body leakage at the high level,

$$\bar I_{leak}=(1-D)\,I_{low},$$

which is 0.160 pA. It does not depend on $f$ at fixed $D$.

## The mended derivation

**Student:** Before I trust the remainder, show me what one level should pump.

**Lecturer:** Let $F$ be the probability that the level holds an electron. At the high level, let electron capture be the sole process, with time constant $\tau_{cn}$. At the low level, let hole capture be the sole process, with time constant $\tau_{cp}$:

$$\frac{dF}{dt}=\frac{1-F}{\tau_{cn}}\ \text{(high)},\qquad \frac{dF}{dt}=-\frac{F}{\tau_{cp}}\ \text{(low)}.$$

Write $a=e^{-t_{high}/\tau_{cn}}$ and $b=e^{-t_{low}/\tau_{cp}}$, with $t_{high}=D/f$ and $t_{low}=(1-D)/f$. Let $F_0$ be the occupancy at the start of the high phase and $F_1$ the occupancy at its end. Integrating each phase gives

$$F_1=1-(1-F_0)\,a,\qquad F_0=b\,F_1.$$

The second equation uses periodicity: the low phase must return the trap to $F_0$. Solving the pair,

$$F_1=\frac{1-a}{1-ab},\qquad F_0=\frac{b(1-a)}{1-ab}.$$

The mean number of electrons captured per cycle is $F_1-F_0$. The same number of holes is captured at the low level, and the body contact supplies them. Therefore

$$I_{cp}=qf\,\frac{(1-a)(1-b)}{1-ab}.$$

**Student:** And the bound $qf$?

**Lecturer:** Call the fraction $g$. Then

$$1-g=\frac{a(1-b)+b(1-a)}{1-ab}\ge 0,$$

because $a$ and $b$ lie between 0 and 1.

**Student:** Does my trap get close to it?

**Lecturer:** Take assumed capture times $\tau_{cn}=$ 20 ns and $\tau_{cp}=$ 50 ns. At 1 MHz, $1-g$ is then 4.54 × 10⁻⁵, and at 500 kHz it is smaller still. The model gives $I_B=qfg+\bar I_{leak}$, which is 0.320 pA at the higher frequency and 0.240 pA at the lower one.

**Student:** Those are my two readings. And the corrected count is

$$\frac{I_B-\bar I_{leak}}{qf},$$

which comes to 0.999 at 1 MHz and 0.999 at 500 kHz.

**Lecturer:** One electron per cycle at both frequencies: a single level, under the stated premises.

## The size of the error

**Student:** How bad was my answer?

**Lecturer:** The false contribution to the count is $\bar I_{leak}/(qf)$.

| Quantity at 1 MHz | Leakage ignored | Leakage removed |
|---|---|---|
| Pumped current (pA) | 0.32 | 0.160 |
| Electrons per cycle | 2.00 | 0.999 |
| Electrons per cycle and gate area (cm⁻²) | 2.00 × 10¹⁰ | 9.99 × 10⁹ |

The first answer is too large by 100 percent. At half the frequency the false contribution doubles, since $\bar I_{leak}$ stays fixed while $qf$ halves. That is why your quotient rose.

## When two levels do pump

**Student:** So I can rule out an amphoteric defect?

**Lecturer:** With complete capture and no emission on the edges, yes: it would pump $2qf$. Now drop the second condition and give the edges a finite duration. On the falling edge, let the upper level return its electron to the channel with probability $p_n$. On the rising edge, let the lower level return its hole to the body with probability $p_p$. Allow no other transitions on the edges.

**Student:** Then the channel first supplies $2-p_p$ electrons on average, because a returned hole leaves the defect neutral before the channel electrons arrive.

**Lecturer:** And it gets $p_n$ back on the falling edge. The net charge per cycle gives

$$I_{cp}=qf\,(2-p_n-p_p).$$

For a constant emission time $\tau_{en}$ and an emission window $t_n$ on the falling edge, $p_n=1-e^{-t_n/\tau_{en}}$. The rising edge has the same form, with its own window and hole emission time.

**Student:** If $p_n+p_p=1$, that is $qf$ again. It would look like my single level.

**Lecturer:** It would, so remove the leakage first and then shorten both emission windows. The amphoteric defect climbs towards $2qf$, while a single level stays at or below $qf$.